# How many infrared and Raman fundamentals does an M₆O₈ core have?

**Question.** I want to assign the core vibrations of a hafnium-oxo acetate cluster for a metal-oxide resist. If I idealize the core as a regular Hf₆ octahedron with a μ₃-oxygen over each of its eight faces, how many vibrations does it have? How many fundamentals are allowed in the infrared and how many in Raman, and can one fundamental appear in both?

**Answer.** The core has 36 vibrations,

$$
\Gamma_{\rm vib}=2A_{1g}+2E_g+T_{1g}+3T_{2g}+A_{2u}+E_u+3T_{1u}+2T_{2u}.
$$

Symmetry allows 3 infrared fundamentals ($3T_{1u}$) and 7 Raman fundamentals ($2A_{1g}+2E_g+3T_{2g}$). None is allowed in both. A degenerate set counts as one fundamental.

## Premises

1. The core is isolated: the acetate ligands are left out, and the eight oxygens are identical. The equilibrium positions are
$$
{\rm M}:\ (\pm a,0,0),\ (0,\pm a,0),\ (0,0,\pm a);\qquad {\rm O}:\ (\pm d,\pm d,\pm d),
$$
with all eight sign choices for O, and with $a,d>0$. The point group is $O_h$.
2. The electronic ground state is non-degenerate, and the vibrations are harmonic.
3. Infrared activity comes from the term of the electric dipole linear in a normal coordinate. Raman activity comes from the corresponding term of a real, symmetric polarizability (non-resonant scattering).

"Allowed" means that symmetry does not force the linear term to vanish.

## Step 1: the character of all displacements

The 14 atoms have 42 Cartesian displacements. Under an operation $g$, an atom that moves to another site contributes nothing to the trace. An atom that stays in place contributes the trace $\chi_V(g)$ of the $3\times3$ matrix of $g$. Hence

$$
\chi_{3N}(g)=\left[N_{\rm M}(g)+N_{\rm O}(g)\right]\chi_V(g),
$$

where $N_{\rm M}$ and $N_{\rm O}$ count the atoms left in place. For a rotation by $\theta$, $\chi_V=1+2\cos\theta$. For a rotation combined with reflection in the perpendicular plane, $\chi_V=-1+2\cos\theta$.

The counts follow from the positions:

- A $C_3$ axis is a body diagonal and carries two O.
- A $C_4$ axis carries two M, and these also stay in place under $C_2=C_4^2$.
- A $C_2'$ axis, such as the direction $(1,1,0)$, carries no atom.
- $i$, $S_4$ and $S_6$ leave the origin alone in place, and no atom is there.
- A plane $\sigma_h$, such as $z=0$, contains four M and no O.
- A plane $\sigma_d$, such as $x=y$, contains two M and four O.

| | $E$ | $8C_3$ | $6C_2'$ | $6C_4$ | $3C_2$ | $i$ | $6S_4$ | $8S_6$ | $3\sigma_h$ | $6\sigma_d$ |
|---|---|---|---|---|---|---|---|---|---|---|
| $N_{\rm M}$ | 6 | 0 | 0 | 2 | 2 | 0 | 0 | 0 | 4 | 2 |
| $N_{\rm O}$ | 8 | 2 | 0 | 0 | 0 | 0 | 0 | 0 | 0 | 4 |
| $\chi_V$ | 3 | 0 | −1 | 1 | −1 | −3 | −1 | 0 | 1 | 1 |
| $\chi_{3N}$ | 42 | 0 | 0 | 2 | −2 | 0 | 0 | 0 | 4 | 6 |

## Step 2: reduction to symmetry species

The number of times a species $\Gamma$ occurs follows from the orthogonality of characters:

$$
n_\Gamma=\frac{1}{|G|}\sum_g \chi_\Gamma(g)\,\chi_{3N}(g),
$$

where $|G|$ = 48 is the number of operations in $O_h$. The characters are real, so no complex conjugate is needed. Five classes have a nonzero $\chi_{3N}$. Inserting their sizes and cancelling a common factor 6 gives

$$
n_\Gamma=\tfrac18\left[7\chi_\Gamma(E)+2\chi_\Gamma(C_4)-\chi_\Gamma(C_2)+2\chi_\Gamma(\sigma_h)+6\chi_\Gamma(\sigma_d)\right].
$$

The required part of the $O_h$ character table and the result are:

| $\Gamma$ | $E$ | $C_4$ | $C_2$ | $\sigma_h$ | $\sigma_d$ | $n_\Gamma$ |
|---|---|---|---|---|---|---|
| $A_{1g}$ | 1 | 1 | 1 | 1 | 1 | 2 |
| $A_{2g}$ | 1 | −1 | 1 | 1 | −1 | 0 |
| $E_g$ | 2 | 0 | 2 | 2 | 0 | 2 |
| $T_{1g}$ | 3 | 1 | −1 | −1 | −1 | 2 |
| $T_{2g}$ | 3 | −1 | −1 | −1 | 1 | 3 |
| $A_{1u}$ | 1 | 1 | 1 | −1 | −1 | 0 |
| $A_{2u}$ | 1 | −1 | 1 | −1 | 1 | 1 |
| $E_u$ | 2 | 0 | 2 | −2 | 0 | 1 |
| $T_{1u}$ | 3 | 1 | −1 | 1 | 1 | 4 |
| $T_{2u}$ | 3 | −1 | −1 | 1 | −1 | 2 |

For example, $n_{T_{1u}}=(21+2+1+2+6)/8=4$. Therefore

$$
\Gamma_{3N}=2A_{1g}+2E_g+2T_{1g}+3T_{2g}+A_{2u}+E_u+4T_{1u}+2T_{2u}.
$$

## Step 3: remove translations and rotations

A uniform translation transforms as a vector. Its character $\chi_V$ is that of $T_{1u}$.

An infinitesimal rotation displaces the atom at $\mathbf r$ by $\boldsymbol\theta\times\mathbf r$. Under $g$ this field becomes

$$
g\left(\boldsymbol\theta\times g^{-1}\mathbf r\right)=\det(g)\,(g\boldsymbol\theta)\times\mathbf r .
$$

The rotations thus have the character $\det(g)\chi_V(g)$, which is that of $T_{1g}$. The core is not linear, so all three rotations are independent. Removing one $T_{1u}$ and one $T_{1g}$ leaves the $\Gamma_{\rm vib}$ stated at the top. Its dimension is

$$
2+4+3+9+1+2+9+6,
$$

which equals 36, as required by $3N-6$.

## Step 4: an independent check from bond lengths

The core has 12 M–M edges and 24 M–O contacts, since each O caps three M. Together these are as many distances as there are vibrations. They are also independent coordinates if $a\neq3d$:

- By Dehn's theorem, a convex polyhedron with triangular faces has no infinitesimal deformation that preserves all edge lengths, apart from rigid motions. The 12 edge lengths therefore fix the 12 internal displacements of the octahedron.
- The vectors from the three capped M to the O at $(d,d,d)$ are $(d-a,d,d)$, $(d,d-a,d)$ and $(d,d,d-a)$. Their determinant is $a^2(3d-a)$. For $a\neq3d$ they are linearly independent, so three bond lengths fix the displacement of each O.

Symmetry operations permute these distances, so the character counts the distances mapped onto themselves:

- Edges: 12 for $E$, 2 for $C_2'$, 4 for $\sigma_h$, 2 for $\sigma_d$, and 0 otherwise.
- M–O contacts: 24 for $E$, 4 for $\sigma_d$, and 0 otherwise.

The sum is 36 for $E$, 2 for $C_2'$, 4 for $\sigma_h$, 6 for $\sigma_d$, and 0 otherwise. Subtracting $\chi_V(g)+\det(g)\chi_V(g)$ from $\chi_{3N}(g)$ gives the same values class by class. The two routes therefore yield the same $\Gamma_{\rm vib}$.

## Step 5: selection rules

Write the linear change of the dipole as $\delta\mu_i=\sum_s D_{is}Q_s$, where the $Q_s$ are the normal coordinates of one species. Transforming the nuclei by $g$ must transform the dipole by $g$, so $D$ commutes with the action of the group. By Schur's lemma, $D$ vanishes unless the species of $Q$ occurs among the components of $\boldsymbol\mu$. These components form $T_{1u}$. The infrared-allowed part is therefore $3T_{1u}$: **3 fundamentals**.

The same argument applies to the polarizability. Its six independent components transform like products of coordinates:

- $x^2+y^2+z^2$ gives $A_{1g}$.
- $(2z^2-x^2-y^2,\ x^2-y^2)$ gives $E_g$.
- $(yz,zx,xy)$ gives $T_{2g}$.

The Raman-allowed part is $2A_{1g}+2E_g+3T_{2g}$: **7 fundamentals**.

The dipole is odd under inversion and the polarizability is even. A normal coordinate has one parity, so no fundamental can be allowed in both spectra. This rule concerns the modes themselves; it does not forbid two different modes from having equal frequencies.

The remaining species, $T_{1g}+A_{2u}+E_u+2T_{2u}$, are 5 fundamentals silent in both spectra.

## Numerical illustration: the three infrared fundamentals of Hf₆O₈

The count can be made concrete with a spring model. Springs of constant $k$ join each O to its three Hf, and springs of constant $\kappa$ join neighbouring Hf. All are unstretched at equilibrium.

**Displacement pattern.** Take the $z$ partner of $T_{1u}$. It is unchanged by the eight operations of $C_{4v}$ about $z$ and reversed by the reflection $z\to-z$. Since $C_2$ about $z$ followed by this reflection is the inversion, the pattern is odd under inversion. Among the odd species, the number of $C_{4v}$-invariant patterns is

$$
\tfrac18\left[\chi_\Gamma(E)+2\chi_\Gamma(C_4)+\chi_\Gamma(C_2)+2\chi_\Gamma(\sigma_h)+2\chi_\Gamma(\sigma_d)\right],
$$

which is 1 for $T_{1u}$ and 0 for the others. These conditions therefore select $T_{1u}$. They leave four amplitudes:

- the two Hf on the $z$ axis move by $(0,0,u)$;
- the other four Hf move by $(0,0,v)$;
- the O at $(s_xd,s_yd,s_zd)$, with each $s=\pm1$, moves by $(s_xs_zt,\ s_ys_zt,\ w)$.

Four amplitudes agree with the four $T_{1u}$ sets of Step 2.

**Energy.** Let $\ell=\sqrt{(a-d)^2+2d^2}$ be the Hf–O distance, $p=(a-d)/\ell$ and $q=d/\ell$, so that $p^2+2q^2=1$. Projecting the relative displacements on the bond directions gives, up to sign,

- $2qt-p(w-u)$ for the 8 bonds to axial Hf;
- $(q-p)t+q(w-v)$ for the 16 bonds to the other Hf;
- $(v-u)/\sqrt2$ for 8 Hf–Hf edges, and zero for the other 4.

With $\eta=\kappa/k$, the potential energy is

$$
V=\frac k2\Big\{8[2qt-p(w-u)]^2+16[(q-p)t+q(w-v)]^2+4\eta(v-u)^2\Big\}.
$$

With $M$ and $m$ the masses of Hf and O, the kinetic energy is

$$
T=\tfrac12\left(2M\dot u^2+4M\dot v^2+8m\dot w^2+16m\dot t^2\right).
$$

**Frequencies.** Put $\mu=M/m$, $\lambda=m\omega^2/k$ and $\mathbf x=(u,v,w,t)^T$. The equations of motion are $A\mathbf x=\lambda B\mathbf x$, with $B=\mathrm{diag}(2\mu,4\mu,8,16)$ and

$$
A=\begin{pmatrix}
8p^2+4\eta&-4\eta&-8p^2&16pq\\
-4\eta&16q^2+4\eta&-16q^2&-16q(q-p)\\
-8p^2&-16q^2&8&16q^2-32pq\\
16pq&-16q(q-p)&16q^2-32pq&32q^2+16(q-p)^2
\end{pmatrix}.
$$

The vector $\mathbf n=(1,1,1,0)^T$ satisfies $A\mathbf n=0$: it is the translation. The other three roots have a sum given by the trace of $B^{-1}A$:

$$
\lambda_1+\lambda_2+\lambda_3=2+q^2-2pq+\frac{4p^2+4q^2+3\eta}{\mu}.
$$

For their product, compare the terms linear in $\lambda$ in $\det(A-\lambda B)$. Since $A$ is symmetric and $A\mathbf n=0$, its adjugate has the form $C\,\mathbf n\mathbf n^T$. This gives

$$
\det(B)\,\lambda_1\lambda_2\lambda_3=C\,\mathbf n^TB\mathbf n=C(6\mu+8).
$$

Here $C$ is the minor left after deleting the $w$ row and column. Setting $w=0$ in the three squares of $V$ gives $C=8\cdot16\cdot4\eta\,(2q-p)^2(p+q)^2$. With $\det B=2\mu\cdot4\mu\cdot8\cdot16$,

$$
\lambda_1\lambda_2\lambda_3=\frac{\eta(3\mu+4)(2q-p)^2(p+q)^2}{\mu^2}.
$$

The roots are non-negative because $V\ge0$. For $\eta>0$ and $a\neq3d$ their product is nonzero, so exactly three vibrations remain in this pattern.

**Values.** The assumed model parameters are $a$ = 2.5 Å, $d$ = 1.3 Å, $k$ = 200 N/m and $\kappa$ = 20 N/m. The given masses are $M$ = 178.49 amu and $m$ = 15.999 amu. They give $\ell$ = 2.20 Å. Solving the equations of motion and using $\tilde\nu=\omega/(2\pi c)$ yields

| Infrared-allowed $T_{1u}$ mode | $\tilde\nu$ (cm⁻¹) |
|---|---|
| first | 67.0 |
| second | 336 |
| third | 547 |

Each wavenumber belongs to three partner vibrations along $x$, $y$ and $z$. The nine vibrations therefore form three infrared fundamentals. The wavenumbers are those of the spring model with its assumed parameters; the count of three follows from the symmetry.